# Diffuse line shape of a Markov chain alloy: comments in the margin

**The statement under comment.** Potassium ions and vacancies share the equally spaced sites of a hollandite tunnel. If their sequence is a stationary Markov chain, the short-range order parameters are $\alpha_n=\alpha_1^{|n|}$ and the diffuse line shape is

$$\alpha(k)=\frac{1-\alpha_1^2}{1-2\alpha_1\cos ka+\alpha_1^2}.$$

The correlation length is $\xi=-a/\ln|\alpha_1|$. If the order comes from thermal equilibrium with a nearest-neighbour pair energy $V$ and half the sites are filled, then $\alpha_1=-\tanh(\beta V/4)$.

**Premises and conventions.** Sites along a tunnel have spacing $a$ and index $j$. The occupation $n_j$ is 1 for a K ion and 0 for a vacancy, with mean $\langle n_j\rangle=c$ and $0<c<1$. Ions rest exactly on their sites, the host framework is periodic, and different tunnels are filled independently. The component of the scattering vector along the tunnel is $k$, and $\beta=1/(k_BT)$.

## 1. "Order parameter": what $\alpha_n$ measures

The parameter $\alpha_n$ is not itself a conditional probability. It is defined through one, with $n$ the separation in sites:

$$P(\text{vacancy at } n\mid \text{K at }0)=(1-c)(1-\alpha_n).$$

Random filling has $\alpha_n=0$ for $n\neq0$, and $\alpha_0=1$ because a site holding K is not vacant. The complementary probability, that site $n$ holds K, is $c+(1-c)\alpha_n$. Multiplying it by the probability $c$ of K at site 0 gives

$$\langle n_0n_n\rangle=c^2+c(1-c)\alpha_n .$$

With $\delta n_j=n_j-c$ this becomes

$$\langle\delta n_0\,\delta n_n\rangle=c(1-c)\,\alpha_n .$$

Stationarity lets the pair be shifted by $n$ sites, so $\alpha_{-n}=\alpha_n$.

## 2. "Hence $\alpha_n=\alpha_1^{|n|}$": the missing matrix power

In a Markov chain the next site depends on the past through the present site alone. Order the states as (K, vacancy), and let rows denote the present site and columns the next one. The definition of $\alpha_1$ fixes the first row. For the second, stationarity requires as many K-to-vacancy steps as vacancy-to-K steps:

$$c\,(1-c)(1-\alpha_1)=(1-c)\,P(\text{K}\mid\text{vacancy}),$$

so $P(\text{K}\mid\text{vacancy})=c(1-\alpha_1)$. The transition matrix is therefore

$$M=\begin{pmatrix}c+(1-c)\alpha_1&(1-c)(1-\alpha_1)\\ c(1-\alpha_1)&1-c+c\alpha_1\end{pmatrix}
=\Pi+\alpha_1(1-\Pi),\qquad
\Pi=\begin{pmatrix}c&1-c\\c&1-c\end{pmatrix}.$$

Direct multiplication gives $\Pi^2=\Pi$. Thus $\Pi$ and $1-\Pi$ are projectors whose product vanishes, and all cross terms drop out of the power:

$$M^n=\Pi+\alpha_1^n(1-\Pi),\qquad n\ge1.$$

Its upper right element is $(1-c)(1-\alpha_1^n)$. Comparison with the definition in comment 1 gives $\alpha_n=\alpha_1^n$, and the symmetry in $n$ supplies the modulus in the exponent.

## 3. "$|\alpha_1|<1$": what the composition permits

The elements of $M$ must not be negative. The off-diagonal ones require $\alpha_1\le1$, and the diagonal ones require

$$\alpha_1\ge-\frac{c}{1-c},\qquad \alpha_1\ge-\frac{1-c}{c}.$$

The two ratios are reciprocal, so the stricter bound is never below $-1$. It equals $-1$ at $c=1/2$, where perfect alternation is possible. From here on $|\alpha_1|<1$ is assumed, which excludes perfect alternation and complete separation.

## 4. "The diffuse intensity is the Fourier sum": where $N$ goes

Let $f$ be the scattering amplitude of one K ion. The periodic framework contributes a fixed amplitude, which cancels from the deviation $A-\langle A\rangle$. For one tunnel of $N$ sites,

$$A-\langle A\rangle=f\sum_j\delta n_j\,e^{-ikaj}.$$

There are $N-|n|$ ordered pairs of sites with separation $n$. The diffuse intensity per site is then

$$\frac{\langle|A-\langle A\rangle|^2\rangle}{N}=|f|^2c(1-c)\sum_{|n|<N}\left(1-\frac{|n|}{N}\right)\alpha_1^{|n|}e^{-ikna}.$$

Compare this sum with the infinite one without the bracket. Each term with $|n|<N$ differs by at most $|n||\alpha_1|^{|n|}/N$. Each omitted term has $|n|/N\ge1$ and obeys the same bound. The total difference is therefore at most

$$\frac1N\sum_{n=-\infty}^{\infty}|n||\alpha_1|^{|n|}=\frac{2|\alpha_1|}{N(1-|\alpha_1|)^2},$$

which vanishes as $N\to\infty$. In that limit the intensity per site is

$$I_d=|f|^2c(1-c)\,\alpha(k),\qquad \alpha(k)=\sum_{n=-\infty}^{\infty}\alpha_1^{|n|}e^{-ikna}.$$

Independent tunnels have no mutual covariance, so their diffuse intensities add and $I_d$ per site is unchanged.

## 5. "Summing the series": the zero term counts once

Put $z=\alpha_1e^{-ika}$, so that $|z|<1$. Let the terms with $n\ge0$ form one geometric series and those with $n\le-1$ the other:

$$\alpha(k)=\frac1{1-z}+\frac{z^*}{1-z^*}
=\frac{(1-z^*)+z^*(1-z)}{|1-z|^2}
=\frac{1-|z|^2}{|1-z|^2}.$$

Here $|z|^2=\alpha_1^2$ and $|1-z|^2=1-2\alpha_1\cos ka+\alpha_1^2$, which is the stated line shape.

The series converges uniformly in $k$, so it may be integrated term by term:

$$\frac{a}{2\pi}\int_{-\pi/a}^{\pi/a}\alpha(k)\cos(nka)\,dk=\alpha_1^{|n|}.$$

For $n=0$ the mean of $\alpha(k)$ over one period is 1. Order redistributes the diffuse intensity $\alpha(k)$ in $k$ and leaves its mean unchanged.

## 6. "Correlation length": why the modulus, and which width

For $\alpha_1\neq0$, the definition $\xi=-a/\ln|\alpha_1|$ means $|\alpha_n|=e^{-|n|a/\xi}$. A negative $\alpha_1$ adds a factor $(-1)^n=e^{i\pi n}$. This moves the peak from $k=0$ to $k=\pi/a$ and leaves the decay unchanged.

Let $q$ be the distance from the peak and $\kappa=a/\xi$. Dividing numerator and denominator of the line shape by $2|\alpha_1|=2e^{-\kappa}$ gives

$$\alpha=\frac{\sinh\kappa}{\cosh\kappa-\cos qa}.$$

Half the peak height is reached when the denominator has doubled:

$$\cosh\kappa-\cos qa=2(\cosh\kappa-1).$$

With $\cosh\kappa-1=2\sinh^2(\kappa/2)$ and $1-\cos qa=2\sin^2(qa/2)$, this reduces to

$$\sin\frac{q_{1/2}a}{2}=\sinh\frac{a}{2\xi}.$$

A solution exists if the right side does not exceed 1. Otherwise the line never falls below half its maximum. Since $\sin x\le x\le\sinh x$ for $x\ge0$, the half width satisfies $q_{1/2}\ge1/\xi$. Expanding both sides for $\xi\gg a$ gives $q_{1/2}\to1/\xi$.

## 7. "In equilibrium the chain is Markovian": the transfer matrix

Close the tunnel model into a ring of $N$ sites with grand-canonical energy

$$E=V\sum_jn_jn_{j+1}-\mu\sum_jn_j .$$

Here $V$ is the energy of a neighbouring K pair relative to the same two ions apart, so $V>0$ is repulsion. Substitute $n_j=(1+s_j)/2$ with $s_j=\pm1$. Each site belongs to two bonds, hence

$$E=\frac V4\sum_js_js_{j+1}+\frac{V-\mu}{2}\sum_js_j+\text{const}.$$

At $\mu=V$ the linear term vanishes. Reversing all $s_j$ then leaves $E$ unchanged, so $\langle s_j\rangle=0$ and $c=1/2$. No other $\mu$ gives half filling, because $dc/d\mu=\beta\,\mathrm{Var}(\sum_jn_j)/N>0$ on the ring.

With $x=\beta V/4$, each bond contributes an element of

$$T=\begin{pmatrix}e^{-x}&e^{x}\\e^{x}&e^{-x}\end{pmatrix}.$$

The vectors $(1,1)$ and $(1,-1)$ are eigenvectors, with eigenvalues $\lambda_+=2\cosh x$ and $\lambda_-=-2\sinh x$. The probability of a sequence $s_0,\dots,s_m$ is

$$\frac{T_{s_0s_1}\cdots T_{s_{m-1}s_m}\,(T^{N-m})_{s_ms_0}}{\mathrm{Tr}\,T^N}.$$

Since $|\lambda_-|<\lambda_+$, every element of $T^{N-m}/\lambda_+^{N-m}$ tends to $1/2$ as $N\to\infty$, and $\mathrm{Tr}\,T^N/\lambda_+^N$ tends to 1. The probability becomes

$$\frac12\,\frac{T_{s_0s_1}}{\lambda_+}\cdots\frac{T_{s_{m-1}s_m}}{\lambda_+}.$$

Each row of $T/\lambda_+$ sums to 1, so this is a Markov chain with transition matrix $T/\lambda_+$.

## 8. "$\alpha_1=-\tanh(\beta V/4)$": fixing sign and factor

At $c=1/2$ the probability of a vacancy next to K is $(1-\alpha_1)/2$ by definition and $e^x/(2\cosh x)$ from $T/\lambda_+$. Equating them gives

$$\alpha_1=1-\frac{e^x}{\cosh x}=-\frac{\sinh x}{\cosh x}=-\tanh\frac{\beta V}{4}.$$

Insert this into the line shape and multiply numerator and denominator by $\cosh^2x$:

$$\alpha(k)=\frac{1}{\cosh(\beta V/2)+\sinh(\beta V/2)\cos ka}.$$

For repulsion the maximum is $e^{\beta V/2}$ at $k=\pi/a$, and the minimum is $e^{-\beta V/2}$ at $k=0$.

## 9. Numbers for a model hollandite tunnel

Take a half-filled tunnel in equilibrium at 300 K, with an assumed site spacing of 0.3 nm and an assumed K–K repulsion $V$ of 0.1 eV between neighbouring sites. Then $\beta V$ is 3.87 and $\alpha_1$ is −0.747. Successive powers of $\alpha_1$ give the order along the tunnel:

| Separation $n$ | $\alpha_n$ | Probability of K at $n$, given K at 0 |
|---|---|---|
| 1 | −0.747 | 0.126 |
| 2 | 0.559 | 0.779 |
| 3 | −0.418 | 0.291 |
| 4 | 0.312 | 0.656 |

The correlation length is 1.03 nm, or 3.43 site spacings. The diffuse maximum lies at $k=\pi/a$, which is 10.5 nm⁻¹. There $\alpha(k)$ reaches 6.92, against 0.145 at $k=0$. With $c(1-c)=1/4$, the peak intensity per site is 1.73 $|f|^2$.

The half-height condition gives $q_{1/2}$ = 0.977 nm⁻¹, while $1/\xi$ is 0.971 nm⁻¹. The full width at half maximum of this model line is therefore 1.95 nm⁻¹.